# Frozen-exchange self-consistency loops and what their exchange-error estimate measures: verification in Python

```python
"""Nested self-consistency with a frozen exchange operator.

Result under test: for old and new occupied projectors Q and P the estimate
    Delta = f(P,Q) - f(P,P)/2 - f(Q,Q)/2,   f(P,Q) = -2 alpha K(P,Q),
equals alpha K(P-Q,P-Q), with K(P,Q) = sum_pq w_pq P_pq Q_pq.  It is second
order.  If orbitals may be any functions on the grid, it is nonnegative for all
pairs exactly when no w_pq is negative.  For orbitals limited to part of the
grid's plane waves that condition is sufficient but need not be necessary.
The outer loop lowers the energy by at least Delta per cycle, and near the
minimum it contracts with the eigenvalues of A^-1 B, where A is the Hessian of
the frozen functional and B the exchange part that was frozen.

Model: closed shell, real orbitals on a Fourier grid, alpha = exchange
fraction, the rest of exchange in the local-density form.  The constant
ion-ion energy is left out.  Atomic units inside, eV and angstrom in print.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.special import erfc
from scipy.constants import physical_constants

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
rng = np.random.default_rng(5)

# ---------- grid, kernels and ions ----------
side, n_occ, cell_angstrom = 7, 2, 5.0
n_grid = side**3
length = cell_angstrom / BOHR
volume = length**3
cell_point = volume / n_grid
wave = 2 * np.pi * np.fft.fftfreq(side, 1 / side) / length
gvec = np.array(np.meshgrid(wave, wave, wave, indexing="ij"))
g2 = (gvec**2).sum(0)
safe_g2 = np.where(g2 > 0, g2, 1.0)
index = np.indices((side,) * 3).reshape(3, -1)
separation = tuple((index[:, :, None] - index[:, None, :]) % side)


def grid_matrix(spectrum):
    """Matrix on grid points of an operator diagonal in plane waves."""
    return np.fft.ifftn(spectrum).real[separation]


def madelung(split):
    """Potential at a unit charge from its images and background, times L."""
    m = np.arange(-6, 7)
    n2 = (m[:, None, None]**2 + m[None, :, None]**2 + m**2).ravel()
    n2 = n2[n2 > 0].astype(float)
    n = np.sqrt(n2)
    near = np.sum(erfc(split * np.sqrt(np.pi) * n) / n)
    far = np.sum(np.exp(-np.pi * n2 / split**2) / (np.pi * n2))
    return near + far - 1 / split**2 - 2 * split


assert abs(madelung(1.0) - madelung(1.3)) < 1e-10
v_dropped = np.where(g2 > 0, 4 * np.pi / safe_g2, 0.0)
v_probe = v_dropped.copy()
v_probe[0, 0, 0] = -madelung(1.0) * length**2
radius = length / 2
v_sphere = v_dropped * (1 - np.cos(np.sqrt(g2) * radius))
v_sphere[0, 0, 0] = 2 * np.pi * radius**2
omega_angstrom = 0.2
omega = omega_angstrom * BOHR
v_screened = v_dropped * (1 - np.exp(-g2 / (4 * omega**2)))
v_screened[0, 0, 0] = np.pi / omega**2

kinetic = grid_matrix(g2 / 2)
hartree = grid_matrix(v_dropped) / cell_point
exch = grid_matrix(v_probe) / cell_point

ions = [(2.0, 0.5, (1.5, 1.75, 2.0)), (2.0, 0.6, (3.5, 3.0, 2.75))]
ion_spectrum = 0
for charge, width, place in ions:
    phase = np.tensordot(np.array(place) / BOHR, gvec, axes=1)
    ion_spectrum = ion_spectrum + charge * np.exp(
        -g2 * (width / BOHR)**2 / 2 - 1j * phase)
ion_charge = np.fft.ifftn(ion_spectrum).real.ravel()
v_ion = -hartree @ ion_charge


# ---------- energies ----------
def density(c):
    return 2 * (c**2).sum(1)


def slater(n):
    """Local-density exchange potential; n = electrons per grid point."""
    return -(3 * np.maximum(n, 1e-12) / (np.pi * cell_point))**(1 / 3)


def semilocal_energy(alpha, c):
    n = density(c)
    return (2 * np.sum(c * (kinetic @ c)) + n @ v_ion
            + 0.5 * n @ hartree @ n + (1 - alpha) * 0.75 * n @ slater(n))


def exchange_energy(alpha, c):
    return -alpha * np.sum(exch * (c @ c.T)**2)


def true_energy(alpha, c):
    return semilocal_energy(alpha, c) + exchange_energy(alpha, c)


def frozen_energy(alpha, c, c_old):
    p, q = c @ c.T, c_old @ c_old.T
    return (semilocal_energy(alpha, c) + alpha * np.sum(exch * q * q)
            - 2 * alpha * np.sum(exch * p * q))


def squared_estimate(alpha, c, c_old):
    return alpha * np.sum(exch * (c @ c.T - c_old @ c_old.T)**2)


def mixed_exchange(alpha, a, b, v):
    """f(P,Q) from Fourier transforms of orbital pair densities."""
    total = 0.0
    for i in range(a.shape[1]):
        for j in range(b.shape[1]):
            pair = np.fft.fftn((a[:, i] * b[:, j]).reshape((side,) * 3))
            total += np.sum(v * np.abs(pair)**2) / volume
    return -2 * alpha * total


def mixed_estimate(alpha, c, c_old, v=v_probe):
    return (mixed_exchange(alpha, c, c_old, v)
            - 0.5 * mixed_exchange(alpha, c, c, v)
            - 0.5 * mixed_exchange(alpha, c_old, c_old, v))


# ---------- the two loops ----------
def operator(alpha, q, n):
    local = v_ion + hartree @ n + (1 - alpha) * slater(n)
    return kinetic + np.diag(local) - alpha * exch * q


def inner_loop(alpha, q, n, tolerance=1e-10):
    """Density self-consistency at fixed exchange operator (Anderson)."""
    inputs, residuals = [], []
    for count in range(1, 151):
        levels, c = eigh(operator(alpha, q, n), subset_by_index=[0, n_occ])
        residual = density(c[:, :n_occ]) - n
        if np.linalg.norm(residual) < tolerance:
            return c[:, :n_occ], levels, count
        inputs = (inputs + [n])[-8:]
        residuals = (residuals + [residual])[-8:]
        step = 0.5 * residual
        if len(inputs) > 1:
            d_in = np.diff(np.array(inputs), axis=0).T
            d_res = np.diff(np.array(residuals), axis=0).T
            weight = np.linalg.lstsq(d_res, residual, rcond=1e-12)[0]
            step = step - (d_in + 0.5 * d_res) @ weight
        n = n + step
    raise RuntimeError("inner loop did not converge")


def outer_step(alpha, c_old):
    return inner_loop(alpha, c_old @ c_old.T, density(c_old))


def outer_loop(alpha, c_old):
    """Rows: inner count, Delta squared form, Delta mixed form, E old, E new."""
    rows = []
    for _ in range(80):
        c, levels, count = outer_step(alpha, c_old)
        delta = squared_estimate(alpha, c, c_old)
        mixed = mixed_estimate(alpha, c, c_old)
        e_old, e_new = true_energy(alpha, c_old), true_energy(alpha, c)
        e_frozen = frozen_energy(alpha, c, c_old)
        assert abs(delta - mixed) < 1e-12
        assert abs(e_frozen - e_new - delta) < 1e-12
        assert e_frozen <= e_old + 1e-12
        assert e_old - e_new >= delta - 1e-12
        rows.append((count, delta, mixed, e_old, e_new))
        c_old = c
        if delta < 1e-18:
            return c, levels, rows
    raise RuntimeError("outer loop did not converge")


# ---------- linear response of one outer step ----------
def response(alpha, c):
    """Orbitals and the matrices A and B at the converged solution."""
    n = density(c)
    levels, full = eigh(operator(alpha, c @ c.T, n))
    occ, virt = full[:, :n_occ], full[:, n_occ:]
    n_virt = virt.shape[1]
    size = n_occ * n_virt
    pairs = (occ[:, :, None] * virt[:, None, :]).reshape(n_grid, size)
    local_kernel = hartree + np.diag((1 - alpha) * slater(n) / (3 * n))
    gaps = (levels[None, n_occ:] - levels[:n_occ, None]).ravel()
    a_matrix = 4 * np.diag(gaps) + 16 * pairs.T @ local_kernel @ pairs
    cross = (pairs.T @ exch @ pairs).reshape(n_occ, n_virt, n_occ, n_virt)
    total = cross.transpose(0, 3, 2, 1).copy()
    for i in range(n_occ):
        for j in range(n_occ):
            field = exch @ (occ[:, i] * occ[:, j])
            total[i, :, j, :] += virt.T @ (field[:, None] * virt)
    b_matrix = 4 * alpha * total.reshape(size, size)
    return (occ, virt, (a_matrix + a_matrix.T) / 2,
            (b_matrix + b_matrix.T) / 2)


def rotated(occ, virt, y):
    """Orthonormal orbitals after mixing in virtuals with amplitudes y."""
    return np.linalg.qr(occ + virt @ y.reshape(n_occ, -1).T)[0]


def study(alpha, start):
    c, levels, rows = outer_loop(alpha, start)
    e_min = true_energy(alpha, c)
    occ, virt, a_matrix, b_matrix = response(alpha, c)
    rates, modes = eigh(b_matrix, a_matrix)
    rate = rates[-1]
    assert rates[0] > -1e-9 and rate < 1
    factor = rate / (1 - rate)
    top = modes[:, -1] / np.linalg.norm(modes[:, -1])

    # one real outer step from a displaced start against A^-1 B
    noise = rng.normal(size=top.size)
    y = top + 0.5 * noise / np.linalg.norm(noise)
    predicted = np.linalg.solve(a_matrix, b_matrix @ y)
    size, measured = 2e-3, 0
    for sign in (1, -1):
        new = outer_step(alpha, rotated(occ, virt, sign * size * y))[0]
        block = (virt.T @ new) @ (new.T @ occ)
        measured = measured + sign * block.T.ravel() / (2 * size)
    mismatch = (np.linalg.norm(measured - predicted)
                / np.linalg.norm(predicted))
    assert mismatch < 5e-3

    # remaining error over Delta along the slowest mode
    left, delta = 0.0, 0.0
    for sign in (1, -1):
        old = rotated(occ, virt, sign * 1e-2 * top)
        new = outer_step(alpha, old)[0]
        left += true_energy(alpha, new) - e_min
        delta += squared_estimate(alpha, new, old)
    assert abs(left / delta / factor - 1) < 0.02

    # bounds of the quadratic regime in the ordinary run
    checked = 0
    for k, (_, d, _, e_old, e_new) in enumerate(rows):
        if 1e-10 < d < 1e-6:
            checked += 1
            assert e_new - e_min <= 1.05 * factor * d + 1e-12
            assert e_old - e_new >= 1.95 * d - 1e-12
        if 1e-15 < d < 1e-6 and rows[k + 1][1] > 1e-15:
            assert rows[k + 1][1] <= 1.05 * rate**2 * d
    assert checked > 0
    return dict(c=c, gap=levels[n_occ] - levels[n_occ - 1], rows=rows,
                e_min=e_min, rate=rate, factor=factor, seen=left / delta,
                mismatch=mismatch, occ=occ, virt=virt, b=b_matrix)


start, start_levels, _ = inner_loop(0.0, np.zeros((n_grid, n_grid)),
                                    ion_charge)
results = {alpha: study(alpha, start) for alpha in (1.0, 0.25)}

print(f"cell side {cell_angstrom:.2f} angstrom, grid points {n_grid}")
for charge, width, place in ions:
    print(f"ion charge {charge:.0f} e, width {width:.2f} angstrom, at", place)
print(f"electrons {2 * n_occ}, occupied orbitals {n_occ}")
start_gap = start_levels[n_occ] - start_levels[n_occ - 1]
print(f"gap of starting local-density run {start_gap * HARTREE:.3f} eV")
print(f"Madelung constant times L {madelung(1.0):.5f} (atomic units)")

# ---------- sign of the estimate and sign of the kernel ----------
print(f"sphere radius {radius * BOHR:.2f} angstrom, "
      f"screening {omega_angstrom:.2f} 1/angstrom")
print("kernel: lowest w (eV), two-point Delta at alpha=1 (eV)")
for name, v in (("probe charge", v_probe), ("G=0 dropped", v_dropped),
                ("sphere cutoff", v_sphere), ("screened", v_screened)):
    assert v.min() >= -1e-12
    w_row = grid_matrix(v)[0] / cell_point
    b = int(np.argmin(w_row))
    old, new = np.zeros((n_grid, 1)), np.zeros((n_grid, 1))
    old[[0, b], 0] = np.sqrt(0.5)
    new[0, 0], new[b, 0] = np.sqrt(0.5), -np.sqrt(0.5)
    two_point = mixed_estimate(1.0, new, old, v)
    assert abs(two_point - 2 * w_row[b]) < 1e-11
    if name == "probe charge":
        assert two_point > 0
    if name == "G=0 dropped":
        assert two_point < 0
    print(f"  {name:14s} {w_row[b] * HARTREE:9.4f} "
          f"{two_point * HARTREE:9.4f}")

# ---------- order of the estimate ----------
hf = results[1.0]
occ, virt = hf["occ"], hf["virt"]
slope = (virt.T @ (-exch * (occ @ occ.T)) @ occ).T.ravel()
slope /= np.linalg.norm(slope)
print("rotation size, Delta (eV), change of exchange energy (eV)")
table = []
for t in (0.02, 0.01):
    new = rotated(occ, virt, t * slope)
    d = mixed_estimate(1.0, new, occ)
    change = exchange_energy(1.0, new) - exchange_energy(1.0, occ)
    table.append((d, change))
    print(f"  {t:.2f} {d * HARTREE:.4e} {change * HARTREE:.4e}")
order_delta = np.log2(table[0][0] / table[1][0])
order_change = np.log2(abs(table[0][1] / table[1][1]))
leading = 0.5 * 0.01**2 * slope @ hf["b"] @ slope
assert abs(order_delta - 2) < 0.05 and abs(order_change - 1) < 0.1
assert abs(table[1][0] / leading - 1) < 0.05
print(f"observed orders {order_delta:.3f} and {order_change:.3f}")
print(f"leading term of Delta at 0.01: {leading * HARTREE:.4e} eV")

# ---------- inner minimum is global for Hartree-Fock ----------
first = outer_step(1.0, start)[0]
h = operator(1.0, start @ start.T, density(first))
low = eigh(h, subset_by_index=[0, 13])[1][:, n_occ:]
lowest_rise = np.inf
for scale in (0.03, 0.3, 3.0):
    for _ in range(20):
        trial = rotated(first, low, scale * rng.normal(size=12 * n_occ))
        rise = (frozen_energy(1.0, trial, start)
                - frozen_energy(1.0, first, start))
        linear = 2 * np.sum(h * (trial @ trial.T - first @ first.T))
        dn = density(trial) - density(first)
        curved = 0.5 * dn @ hartree @ dn
        assert abs(rise - linear - curved) < 1e-8
        assert linear > 0 and curved > 0
        lowest_rise = min(lowest_rise, rise)
print(f"smallest rise in 60 inner trials {lowest_rise * HARTREE:.4f} eV")

# ---------- the loop itself ----------
for alpha, res in results.items():
    rows = res["rows"]
    print(f"alpha {alpha:.2f}: gap {res['gap'] * HARTREE:.3f} eV, "
          f"energy {res['e_min'] * HARTREE:.6f} eV")
    print("  cycle, inner steps, Delta, drop, error left (eV)")
    for k, (count, d, _, e_old, e_new) in enumerate(rows[:5], 1):
        print(f"  {k} {count:3d} {d * HARTREE:.3e} "
              f"{(e_old - e_new) * HARTREE:.3e} "
              f"{(e_new - res['e_min']) * HARTREE:.3e}")
    print(f"  outer cycles {len(rows)}, inner steps in all "
          f"{sum(row[0] for row in rows)}")
    print(f"  last Delta: squared {rows[-1][1] * HARTREE:.2e} eV, "
          f"subtracted {rows[-1][2] * HARTREE:.2e} eV")
    print(f"  largest eigenvalue r {res['rate']:.4f}, "
          f"r/(1-r) {res['factor']:.4f}")
    print(f"  error/Delta seen on slowest mode {res['seen']:.4f}")
    print(f"  relative mismatch of step and A^-1 B {res['mismatch']:.1e}")

print("OK")
```

It prints:

```
cell side 5.00 angstrom, grid points 343
ion charge 2 e, width 0.50 angstrom, at (1.5, 1.75, 2.0)
ion charge 2 e, width 0.60 angstrom, at (3.5, 3.0, 2.75)
electrons 4, occupied orbitals 2
gap of starting local-density run 2.804 eV
Madelung constant times L -2.83730 (atomic units)
sphere radius 2.50 angstrom, screening 0.20 1/angstrom
kernel: lowest w (eV), two-point Delta at alpha=1 (eV)
  probe charge      5.9569   11.9138
  G=0 dropped      -2.2143   -4.4286
  sphere cutoff    -0.1071   -0.2142
  screened          6.8335   13.6670
rotation size, Delta (eV), change of exchange energy (eV)
  0.02 1.1349e-02 2.6418e-01
  0.01 2.8405e-03 1.3306e-01
observed orders 1.998 and 0.990
leading term of Delta at 0.01: 2.8433e-03 eV
smallest rise in 60 inner trials 0.4026 eV
alpha 1.00: gap 10.611 eV, energy -25.486695 eV
  cycle, inner steps, Delta, drop, error left (eV)
  1  11 8.053e-03 3.102e-02 5.278e-03
  2  10 1.233e-03 4.292e-03 9.858e-04
  3  10 2.316e-04 7.536e-04 2.322e-04
  4   9 5.338e-05 1.615e-04 7.071e-05
  5   9 1.567e-05 4.370e-05 2.700e-05
  outer cycles 46, inner steps in all 274
  last Delta: squared 2.29e-17 eV, subtracted 6.04e-15 eV
  largest eigenvalue r 0.7258, r/(1-r) 2.6466
  error/Delta seen on slowest mode 2.6467
  relative mismatch of step and A^-1 B 2.6e-06
alpha 0.25: gap 4.770 eV, energy -22.111953 eV
  cycle, inner steps, Delta, drop, error left (eV)
  1  11 2.820e-04 2.369e-03 5.334e-05
  2  10 7.666e-06 5.117e-05 2.170e-06
  3   9 3.984e-07 1.990e-06 1.801e-07
  4   8 3.942e-08 1.575e-07 2.264e-08
  5   8 5.256e-09 1.937e-08 3.266e-09
  outer cycles 16, inner steps in all 100
  last Delta: squared 7.99e-18 eV, subtracted -3.02e-15 eV
  largest eigenvalue r 0.4023, r/(1-r) 0.6732
  error/Delta seen on slowest mode 0.6732
  relative mismatch of step and A^-1 B 2.3e-06
OK
```
